# Repeating lateral overgrowth does not by itself square the defect reduction: verification in Python

```python
"""
Result under test: repeating a stripe mask does not by itself square the
reduction of vertical threading dislocations. The passed fraction is the
overlap of the two window sets divided by the period.

Symbols: period p, window width w, open fraction f = w/p, mask offset s,
initial density rho0, seam line density lambda, layer height h.
Lengths are in nm, areal densities in cm^-2, seam densities in cm^-1.
A seam is the line where crystal wings from neighbouring windows meet.
"""
import numpy as np

period = 12000
width = 3000
height = 5000.0
rho0 = 1.0e9
seam_line_density = 1.0e4
lean_degrees = 5.0
placement_error = 500.0
bent_share = 0.1
capture_radius = 10.0
nm_to_cm = 1.0e-7
lines_per_nm = 3
rng = np.random.default_rng(7)


def in_window(x, start, w):
    return np.mod(x - start, period) < w


def traced_fraction(offsets, w, drift=0.0):
    """Trace evenly spaced lines through the first and all later masks.

    Three lines per nm make counts exact for edges at thirds of a nm.
    """
    x = (np.arange(period * lines_per_nm) + 0.5) / lines_per_nm
    alive = in_window(x, 0, w)
    for offset in offsets:
        x = x + drift
        alive = alive & in_window(x, offset, w)
    return alive.mean()


def overlap_fraction(s, w):
    d = np.mod(s, period)
    d = min(d, period - d)
    return (max(0.0, w - d) + max(0.0, w + d - period)) / period


# Overlap formula against traced lines, for narrow and wide windows.
for w in (3000, 6000, 8000):
    traced = []
    for s in range(0, period, 250):
        count = traced_fraction([s], w)
        assert abs(count - overlap_fraction(s, w)) < 1e-12
        traced.append(count)
    open_part = w / period
    assert abs(np.mean(traced) - open_part**2) < 1e-12
    assert abs(min(traced) - max(0.0, 2 * open_part - 1)) < 1e-12
    square_offset = w * (1 - open_part)
    assert abs(traced_fraction([square_offset], w) - open_part**2) < 1e-12

f = width / period
offset_average = np.mean([traced_fraction([s], width)
                          for s in range(0, period, 250)])
one_mask = traced_fraction([], width)
aligned = traced_fraction([0], width)
three_aligned = traced_fraction([0, 0], width)
half_shift = traced_fraction([period / 2], width)
assert abs(one_mask - f) < 1e-12
assert abs(aligned - one_mask) < 1e-12
assert abs(three_aligned - one_mask) < 1e-12
assert half_shift == 0

# Uncorrelated positions: crossed stripes and random lateral drift.
samples = 1000000
x, y = rng.uniform(0, 200 * period, (2, samples))
first_open = in_window(x, 0, width)
crossed = {}
for angle in (90, 30):
    a = np.radians(angle)
    across = x * np.cos(a) + y * np.sin(a)
    crossed[angle] = np.mean(first_open & in_window(across, 0, width))
    assert abs(crossed[angle] - f**2) < 0.002
random_drift = rng.uniform(0, period, samples)
drifted = np.mean(first_open & in_window(x + random_drift, 0, width))
assert abs(drifted - f**2) < 0.002

# Lateral growth, cell by cell, at equal vertical and lateral rates.
cell = 50
filled = in_window((np.arange(period // cell) + 0.5) * cell, 0, width)
growth_steps = 0
last_cells = np.array([], dtype=int)
while not filled.all():
    grown = filled | np.roll(filled, 1) | np.roll(filled, -1)
    last_cells = np.flatnonzero(grown & ~filled)
    filled = grown
    growth_steps += 1
seam = (last_cells.mean() + 0.5) * cell
meeting_height = growth_steps * cell
assert abs(seam - (period + width) / 2) < 1e-9
assert meeting_height < height


def clean_place_exists(w):
    seam_position = (period + w) / 2
    for s in range(0, period, 50):
        if (traced_fraction([s], w) == 0
                and not in_window(seam_position, s, w)):
            return True
    return False


assert clean_place_exists(3000)
assert clean_place_exists(4000)
assert not clean_place_exists(4100)
clean_offset = (period + width) / 4
margin = (period - 3 * width) / 4
assert traced_fraction([clean_offset], width) == 0
assert not in_window(seam, clean_offset, width)
assert traced_fraction([clean_offset], width, margin - 1) == 0
assert traced_fraction([clean_offset], width, margin + 1) > 0
assert not in_window(seam - margin + 1, clean_offset, width)
assert in_window(seam - margin - 1, clean_offset, width)

# Mean seam density against a count of seam lines inside a large circle.
seam_density = seam_line_density / (period * nm_to_cm)
circle_radius = 100.0 * period
seam_spacing = 1 / (seam_line_density * nm_to_cm)
seam_x = seam + period * np.arange(-102, 102)[:, None]
seam_y = np.arange(-circle_radius, circle_radius, seam_spacing)[None, :]
seam_count = np.sum(seam_x**2 + seam_y**2 < circle_radius**2)
circle_area = np.pi * (circle_radius * nm_to_cm)**2
assert abs(seam_count / circle_area / seam_density - 1) < 0.01

# Density budget including seams made in both layers.
after_first = rho0 * one_mask + seam_density
totals = {}
for name, s in (("aligned", 0), ("half", period / 2),
                ("clean", clean_offset)):
    old_seam = seam_density * float(in_window(seam, s, width))
    totals[name] = (rho0 * traced_fraction([s], width)
                    + old_seam + seam_density)
assert abs(totals["aligned"] / after_first - 1) < 1e-12
assert abs(totals["half"] / (2 * seam_density) - 1) < 1e-12
assert abs(totals["clean"] / seam_density - 1) < 1e-12

# Lean and placement error; the line spacing limits the count resolution.
count_tolerance = 1.1 / (period * lines_per_nm)
drift = height * np.tan(np.radians(lean_degrees))
critical_lean = np.degrees(np.arctan(margin / height))
lean_aligned = traced_fraction([0], width, drift)
lean_clean = traced_fraction([clean_offset], width, drift)
bad_offset = clean_offset - placement_error
error_only = traced_fraction([bad_offset], width)
worst_leak = overlap_fraction(bad_offset - drift, width)
assert abs(lean_aligned - overlap_fraction(-drift, width)) < count_tolerance
assert abs(traced_fraction([bad_offset], width, drift)
           - worst_leak) < count_tolerance
assert lean_clean == 0 and error_only == 0 and worst_leak > 0
seam_leaks = in_window(seam - drift, clean_offset + placement_error, width)
worst_seam_leak = seam_density * float(seam_leaks)
assert seam_leaks

# Some surviving lines bend sideways and rise again at the seam.
lines = np.arange(width) + 0.5
lines[::round(1 / bent_share)] = seam
bent = {}
for name, s in (("aligned", 0), ("half", period / 2),
                ("clean", clean_offset)):
    bent[name] = rho0 * in_window(lines, s, width).sum() / period
assert abs(bent["aligned"] / (rho0 * f * (1 - bent_share)) - 1) < 1e-12
assert abs(bent["half"] / (rho0 * f * bent_share) - 1) < 1e-12
assert bent["clean"] == 0

# Encounters of oppositely leaning lines, half of the lines each way.
relative_path = 2 * drift
swept_area = 2 * capture_radius * relative_path
dx, dy = 1.0, 0.25
px = np.arange(-40, relative_path + 40, dx)[:, None] + dx / 2
py = np.arange(-20, 20, dy)[None, :] + dy / 2
initially_close = px**2 + py**2 < capture_radius**2
met = np.zeros(initially_close.shape, dtype=bool)
for moved in np.linspace(0, relative_path, 801):
    met |= (px - moved)**2 + py**2 < capture_radius**2
counted_area = np.sum(met & ~initially_close) * dx * dy
assert abs(counted_area / swept_area - 1) < 0.01
encounters = 0.5 * rho0 * nm_to_cm**2 * swept_area
line_spacing = 1 / np.sqrt(rho0) / nm_to_cm
assert line_spacing < width / 5

print(f"Period: {period} nm")
print(f"Window width: {width} nm")
print(f"Layer height: {height:.0f} nm")
print(f"Open fraction f: {f:.4f}")
print(f"Initial density: {rho0:.3e} cm^-2")
print(f"Typical line spacing: {line_spacing:.0f} nm")
print(f"Passed fraction, one mask: {one_mask:.4f}")
print(f"Passed fraction, two aligned: {aligned:.4f}")
print(f"Passed fraction, three aligned: {three_aligned:.4f}")
print(f"Passed fraction, half-period offset: {half_shift:.4f}")
print(f"Square of open fraction: {f**2:.4f}")
print(f"Average over offsets: {offset_average:.4f}")
print(f"Offset that gives the square: {width * (1 - f):.0f} nm")
print(f"Crossed at 90 deg, sampled: {crossed[90]:.4f}")
print(f"Crossed at 30 deg, sampled: {crossed[30]:.4f}")
print(f"Random drift, sampled: {drifted:.4f}")
print(f"Inherited density, one mask: {rho0 * one_mask:.3e} cm^-2")
print(f"Inherited density, aligned: {rho0 * aligned:.3e} cm^-2")
print(f"Density if squared: {rho0 * f**2:.3e} cm^-2")
print(f"Inherited density, half offset: {rho0 * half_shift:.3e} cm^-2")
print("Wide-window example width: 8000 nm")
print(f"Wide-window open fraction: {8000 / period:.4f}")
print(f"Wide-window square: {(8000 / period)**2:.4f}")
print(f"Wide-window minimum: {traced_fraction([6000], 8000):.4f}")
print(f"Seam position: {seam:.0f} nm")
print(f"Height when wings meet: {meeting_height} nm")
print(f"Seam-avoiding offset: {clean_offset:.0f} nm")
print(f"Margin on each side: {margin:.0f} nm")
print(f"Seam line density: {seam_line_density:.3e} cm^-1")
print(f"Mean density from one seam set: {seam_density:.3e} cm^-2")
print(f"Total after first layer: {after_first:.3e} cm^-2")
print(f"Total, aligned: {totals['aligned']:.3e} cm^-2")
print(f"Total, half offset: {totals['half']:.3e} cm^-2")
print(f"Total, seam-avoiding: {totals['clean']:.3e} cm^-2")
print(f"Assumed lean: {lean_degrees:.1f} deg")
print(f"Lateral drift from lean: {drift:.1f} nm")
print(f"Lean that uses up the margin: {critical_lean:.2f} deg")
print(f"Aligned passed fraction with lean: {lean_aligned:.4f}")
print(f"Seam-avoiding fraction with lean: {lean_clean:.4f}")
print(f"Assumed placement error: {placement_error:.0f} nm")
print(f"Fraction with placement error only: {error_only:.4f}")
print(f"Worst combined passed fraction: {worst_leak:.4f}")
print(f"Worst inherited leak: {rho0 * worst_leak:.3e} cm^-2")
print(f"Worst old-seam leak: {worst_seam_leak:.3e} cm^-2")
print(f"Assumed bent share: {bent_share:.2f}")
print(f"Bending, aligned density: {bent['aligned']:.3e} cm^-2")
print(f"Bending, half-offset density: {bent['half']:.3e} cm^-2")
print(f"Bending, seam-avoiding density: {bent['clean']:.3e} cm^-2")
print(f"Assumed capture radius: {capture_radius:.0f} nm")
print(f"Encounters per line, two opposite lean directions: {encounters:.3f}")
print("success")
```

It prints:

```
Period: 12000 nm
Window width: 3000 nm
Layer height: 5000 nm
Open fraction f: 0.2500
Initial density: 1.000e+09 cm^-2
Typical line spacing: 316 nm
Passed fraction, one mask: 0.2500
Passed fraction, two aligned: 0.2500
Passed fraction, three aligned: 0.2500
Passed fraction, half-period offset: 0.0000
Square of open fraction: 0.0625
Average over offsets: 0.0625
Offset that gives the square: 2250 nm
Crossed at 90 deg, sampled: 0.0621
Crossed at 30 deg, sampled: 0.0621
Random drift, sampled: 0.0619
Inherited density, one mask: 2.500e+08 cm^-2
Inherited density, aligned: 2.500e+08 cm^-2
Density if squared: 6.250e+07 cm^-2
Inherited density, half offset: 0.000e+00 cm^-2
Wide-window example width: 8000 nm
Wide-window open fraction: 0.6667
Wide-window square: 0.4444
Wide-window minimum: 0.3333
Seam position: 7500 nm
Height when wings meet: 4500 nm
Seam-avoiding offset: 3750 nm
Margin on each side: 750 nm
Seam line density: 1.000e+04 cm^-1
Mean density from one seam set: 8.333e+06 cm^-2
Total after first layer: 2.583e+08 cm^-2
Total, aligned: 2.583e+08 cm^-2
Total, half offset: 1.667e+07 cm^-2
Total, seam-avoiding: 8.333e+06 cm^-2
Assumed lean: 5.0 deg
Lateral drift from lean: 437.4 nm
Lean that uses up the margin: 8.53 deg
Aligned passed fraction with lean: 0.2136
Seam-avoiding fraction with lean: 0.0000
Assumed placement error: 500 nm
Fraction with placement error only: 0.0000
Worst combined passed fraction: 0.0156
Worst inherited leak: 1.562e+07 cm^-2
Worst old-seam leak: 8.333e+06 cm^-2
Assumed bent share: 0.10
Bending, aligned density: 2.250e+08 cm^-2
Bending, half-offset density: 2.500e+07 cm^-2
Bending, seam-avoiding density: 0.000e+00 cm^-2
Assumed capture radius: 10 nm
Encounters per line, two opposite lean directions: 0.087
success
```
